# The QED Hartree-Fock Fock Matrix in the Coherent-State Frame: a numerical check

```python
"""QED Hartree-Fock for one cavity mode in the dipole gauge (atomic units).

Result under test, for a closed-shell determinant times the best photon state:
    E = E_HF[D] + 1/2 tr(q D) - 1/4 tr(D d D d)
    F = h + J - K/2 + q/2 - d D d / 2
D: AO density matrix (trace with overlap S = number of electrons)
d: AO matrix of -(coupling . r);  q: AO matrix of (coupling . r)^2
h, J, K: core Hamiltonian, Coulomb and exchange matrices
omega: mode frequency;  z: coherent displacement of the mode
The direct term <dipole> d appears only if the photon state is left undisplaced.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto

EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def trace(a, b):
    return float(np.sum(a * b.T))


def build(atoms, charge, basis, coupling, origin):
    """AO integrals; coupling and origin are Cartesian vectors."""
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, charge=charge, verbose=0)
    coupling, origin = np.array(coupling, float), np.array(origin, float)
    n = mol.nao_nr()
    with mol.with_common_orig(origin):
        r = mol.intor("int1e_r")
        rr = mol.intor("int1e_rr").reshape(3, 3, n, n)
    nuclear = mol.atom_charges() @ ((mol.atom_coords() - origin) @ coupling)
    return SimpleNamespace(
        S=mol.intor("int1e_ovlp"),
        h=mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
        eri=mol.intor("int2e"), enuc=float(mol.energy_nuc()),
        d=-np.einsum("x,xpq->pq", coupling, r),
        q=np.einsum("x,y,xypq->pq", coupling, coupling, rr),
        dn=float(nuclear), nocc=mol.nelectron // 2, n=n)


def fock(m, D, displaced=True):
    """Derived Fock matrix; displaced=False keeps the direct dipole term."""
    J = np.einsum("pqrs,rs->pq", m.eri, D)
    K = np.einsum("prsq,rs->pq", m.eri, D)
    F = m.h + J - 0.5 * K + 0.5 * m.q - 0.5 * m.d @ D @ m.d
    if not displaced:
        F = F + (trace(m.d, D) + m.dn) * m.d
    return F


def solve_scf(m, displaced=True, start=None):
    """Self-consistent orbitals with DIIS acceleration."""
    s, v = np.linalg.eigh(m.S)
    X = v / np.sqrt(s)
    F = m.h if start is None else fock(m, start, displaced)
    focks, errors = [], []
    for _ in range(200):
        _, C = eigh(F, m.S)
        D = 2 * C[:, :m.nocc] @ C[:, :m.nocc].T
        F = fock(m, D, displaced)
        err = X.T @ (F @ D @ m.S - m.S @ D @ F) @ X
        if np.abs(err).max() < 1e-8:
            e, C = eigh(F, m.S)
            D = 2 * C[:, :m.nocc] @ C[:, :m.nocc].T
            return e, C, D
        focks, errors = (focks + [F])[-6:], (errors + [err])[-6:]
        k = len(focks)
        B = np.zeros((k + 1, k + 1))
        B[:k, :k] = [[np.sum(a * b) for b in errors] for a in errors]
        B[:k, :k] /= np.abs(B).max()
        B[k, :k] = B[:k, k] = 1.0
        weights = np.linalg.solve(B, np.eye(k + 1)[k])[:k]
        F = sum(w * f for w, f in zip(weights, focks))
    raise RuntimeError("SCF did not converge")


def ladder(levels):
    return np.diag(np.sqrt(np.arange(1.0, levels)), 1)


def photon_ground(mean, omega, levels=40):
    """Lowest energy and photon number of the mode driven by a mean dipole."""
    b = ladder(levels)
    H = omega * b.T @ b - np.sqrt(omega / 2) * mean * (b + b.T)
    e, v = np.linalg.eigh(H)
    return e[0], float(np.arange(levels) @ v[:, 0] ** 2)


def product_energy(m, Da, Db, omega, z=None):
    """Mean of the original Hamiltonian in determinant times photon state.
    z=None: photon state found by diagonalization; otherwise coherent state z."""
    D = Da + Db

    def pair_energy(g):
        direct = np.sum(D * np.einsum("pqrs,rs->pq", g, D))
        exch = sum(np.sum(P * np.einsum("prsq,rs->pq", g, P)) for P in (Da, Db))
        return 0.5 * (direct - exch)

    electronic = trace(m.h, D) + pair_energy(m.eri) + m.enuc
    de = trace(m.d, D)
    square = trace(m.q, D) + 2 * pair_energy(np.multiply.outer(m.d, m.d))
    square += 2 * m.dn * de + m.dn ** 2
    mean = de + m.dn
    if z is None:
        photon = photon_ground(mean, omega)[0]
    else:
        photon = omega * z ** 2 - np.sqrt(2 * omega) * z * mean
    return electronic + photon + 0.5 * square


def cavity_parts(m, D):
    return 0.5 * trace(m.q, D), -0.25 * trace(D @ m.d, D @ m.d)


# --- Dipole variance of a four-electron determinant, by full integration ---
# Spin-free operators see the product of a spin-up and a spin-down determinant.
x, w = np.polynomial.hermite.hermgauss(8)
strength = 0.3
ao = np.array([x ** k for k in range(4)])      # Gaussian factor is in w
S1 = (ao * w) @ ao.T
d1 = -strength * (ao * w * x) @ ao.T
q1 = strength ** 2 * (ao * w * x ** 2) @ ao.T
Craw = rng.normal(size=(4, 2))
so, vo = np.linalg.eigh(Craw.T @ S1 @ Craw)
Cocc = Craw @ (vo / np.sqrt(so)) @ vo.T
D1 = 2 * Cocc @ Cocc.T
phi = Cocc.T @ ao
pair = (np.outer(phi[0], phi[1]) - np.outer(phi[1], phi[0])) / np.sqrt(2)
prob2 = pair ** 2 * np.outer(w, w)
prob4 = np.multiply.outer(prob2, prob2)
x1, x2, x3, x4 = np.meshgrid(x, x, x, x, indexing="ij")
dip = -strength * (x1 + x2 + x3 + x4)
mean4 = np.sum(prob4 * dip)
var4 = np.sum(prob4 * (dip - mean4) ** 2)
var_formula = trace(q1, D1) - 0.5 * trace(D1 @ d1, D1 @ d1)
assert abs(np.sum(prob4) - 1) < 1e-10
assert abs(mean4 - trace(d1, D1)) < 1e-10
assert abs(var4 - var_formula) < 1e-10
assert abs(trace(D1 @ d1, D1 @ d1)) > 1e-3

# --- Coherent-state transformation, with number-state matrices ---
levels, keep, om, mean = 70, 12, 0.4, 0.35
b = ladder(levels)
dm = rng.normal(size=(3, 3))
dm = 0.5 * (dm + dm.T)


def mode_hamiltonian(dipole):
    return (np.kron(np.eye(3), om * b.T @ b)
            - np.sqrt(om / 2) * np.kron(dipole, b + b.T)
            + 0.5 * np.kron(dipole @ dipole, np.eye(levels)))


U = np.kron(np.eye(3), expm(mean / np.sqrt(2 * om) * (b.T - b)))
gap_matrix = U.T @ mode_hamiltonian(dm) @ U - mode_hamiltonian(dm - mean * np.eye(3))
gap_matrix = gap_matrix.reshape(3, levels, 3, levels)[:, :keep, :, :keep]
assert np.abs(gap_matrix).max() < 1e-9

# --- Water: cavity-free and cavity solutions ---
bond, angle, lam, omega, shift = 1.81, 104.5, 0.1, 0.1, 2.0
half = np.radians(angle / 2)
hy, hz = bond * np.sin(half), bond * np.cos(half)
water = [("O", (0, 0, 0)), ("H", (0, hy, hz)), ("H", (0, -hy, hz))]
basis = "cc-pvdz"
free = build(water, 0, basis, (0, 0, 0), (0, 0, 0))
e0, C0, D0 = solve_scf(free)
E0 = product_energy(free, D0 / 2, D0 / 2, omega)
cav = build(water, 0, basis, (0, 0, lam), (0, 0, 0))
e, C, D = solve_scf(cav, start=D0)
E = product_energy(cav, D / 2, D / 2, omega)
second, exchange = cavity_parts(cav, D)
E_bare = product_energy(free, D / 2, D / 2, omega)
assert abs(E - (E_bare + second + exchange)) < 1e-9
assert abs(E - product_energy(cav, D / 2, D / 2, 5 * omega)) < 1e-9
assert E > E0
mean_d = trace(cav.d, D) + cav.dn
z = mean_d / np.sqrt(2 * omega)
photon_e, photon_n = photon_ground(mean_d, omega)
assert abs(photon_e + 0.5 * mean_d ** 2) < 1e-11
assert abs(photon_n - z ** 2) < 1e-10
second_ri = 0.5 * trace(D, cav.d @ np.linalg.solve(cav.S, cav.d))
assert second_ri < second

# --- Fock matrix against finite differences, away from self-consistency ---
tilt = build(water, 0, basis, (0.05, 0.06, 0.08), (0, 0, 0))


def random_rotation():
    k = rng.normal(size=(tilt.n, tilt.n))
    k = k - k.T
    return k / np.linalg.norm(k)


Cr = C0 @ expm(0.5 * random_rotation())
kappa = random_rotation()


def rotated_density(t):
    occ = (Cr @ expm(t * kappa))[:, :tilt.nocc]
    return 2 * occ @ occ.T


def slope(photon_z):
    step = 2e-3
    val = {k: product_energy(tilt, rotated_density(k * step) / 2,
                             rotated_density(k * step) / 2, omega, photon_z)
           for k in (-2, -1, 1, 2)}
    return (8 * (val[1] - val[-1]) - (val[2] - val[-2])) / (12 * step)


Dr = rotated_density(0.0)
half_change = 2 * (Cr @ kappa)[:, :tilt.nocc] @ Cr[:, :tilt.nocc].T
dD = half_change + half_change.T
zr = (trace(tilt.d, Dr) + tilt.dn) / np.sqrt(2 * omega)
slope_best, slope_frozen, slope_vacuum = slope(None), slope(zr), slope(0.0)
formula_best = trace(fock(tilt, Dr), dD)
formula_vacuum = trace(fock(tilt, Dr, displaced=False), dD)
assert abs(slope_best - formula_best) < 1e-7
assert abs(slope_frozen - formula_best) < 1e-7
assert abs(slope_vacuum - formula_vacuum) < 1e-7
assert abs(formula_vacuum - formula_best) > 1e-5

# --- Origin shift: energy and density fixed, orbital energies not ---
moved = build(water, 0, basis, (0, 0, lam), (0, 0, shift))
em, Cm, Dm = solve_scf(moved, start=D0)
Em = product_energy(moved, Dm / 2, Dm / 2, omega)
second_m, exchange_m = cavity_parts(moved, Dm)
assert abs(Em - E) < 1e-9 and np.abs(Dm - D).max() < 1e-5
c, o = lam * shift, cav.nocc
change = C.T @ (fock(moved, D) - fock(cav, D)) @ C
d_mo = C.T @ cav.d @ C
assert np.abs(change[:o, o:]).max() < 1e-9
assert np.abs(change[:o, :o] + c * d_mo[:o, :o] + c * c / 2 * np.eye(o)).max() < 1e-9
nv = cav.n - o
assert np.abs(change[o:, o:] - c * d_mo[o:, o:] - c * c / 2 * np.eye(nv)).max() < 1e-9

# --- Removing one HOMO electron with frozen orbitals ---
homo = o - 1
hole = np.outer(C[:, homo], C[:, homo])
ip_frozen = product_energy(cav, D / 2 - hole, D / 2, omega, z) - E
ip_relaxed = product_energy(cav, D / 2 - hole, D / 2, omega) - E
d_homo = d_mo[homo, homo]
d_homo_m = float(Cm[:, homo] @ moved.d @ Cm[:, homo])
ip_relaxed_m = -em[homo] - 0.5 * d_homo_m ** 2
assert abs(ip_frozen + e[homo]) < 1e-7
assert abs(ip_relaxed - (-e[homo] - 0.5 * d_homo ** 2)) < 1e-7
assert abs(ip_relaxed_m - ip_relaxed) < 1e-6
assert abs(em[homo] - e[homo]) > 1e-3

# --- Weak coupling: first-order shift and fourth-order relaxation ---


def relaxation(strength_z):
    m = build(water, 0, basis, (0, 0, strength_z), (0, 0, 0))
    _, _, Dx = solve_scf(m, start=D0)
    return E0 + sum(cavity_parts(m, D0)) - product_energy(m, Dx / 2, Dx / 2, omega)


first_order = sum(cavity_parts(cav, D0))
relax = E0 + first_order - E
ratio = relaxation(0.05) / relaxation(0.025)
assert relax > 0 and abs(ratio - 16) < 0.5

# --- Undisplaced vacuum reference: water and the hydroxide ion ---
_, _, Dv = solve_scf(cav, displaced=False, start=D0)
E_vac = product_energy(cav, Dv / 2, Dv / 2, omega, 0.0)
assert E_vac > E
oh_bond = 1.83
hydroxide = [("O", (0, 0, 0)), ("H", (0, 0, oh_bond))]
ion = {}
for place in (0.0, shift):
    m = build(hydroxide, -1, "6-31g", (0, 0, lam), (0, 0, place))
    for displaced in (True, False):
        _, _, Di = solve_scf(m, displaced=displaced)
        ion[place, displaced] = product_energy(
            m, Di / 2, Di / 2, omega, None if displaced else 0.0)
assert abs(ion[0.0, True] - ion[shift, True]) < 1e-9
assert abs(ion[0.0, False] - ion[shift, False]) > 1e-3

# --- Numbers for the text ---
print("Water, RHF/cc-pVDZ, origin at O unless stated")
show("O-H bond", bond, "bohr", 2)
show("H-O-H angle", angle, "degree", 1)
show("coupling along z", lam, "a.u.", 2)
show("mode frequency", omega, "hartree", 2)
show("energy without cavity", E0, "hartree")
show("QED-HF energy", E, "hartree")
show("cavity shift", E - E0, "hartree")
show("cavity shift", (E - E0) * EV, "eV", 4)
show("second-moment energy", second, "hartree")
show("exchange-like energy", exchange, "hartree")
show("rise of E_HF[D] over its minimum", E_bare - E0, "hartree", 8)
show("first-order cavity shift", first_order, "hartree")
show("orbital relaxation gain", relax, "hartree", 8)
show("relaxation ratio, coupling 0.05 to 0.025", ratio, "", 3)
show("second-moment energy with d S^-1 d", second_ri, "hartree")
show("mean coupled dipole <d>", mean_d, "a.u.")
show("displacement z", z, "", 5)
show("photon number, undisplaced frame", photon_n, "", 5)
show("vacuum-reference energy minus QED-HF", E_vac - E, "hartree")
show("half squared mean dipole", 0.5 * mean_d ** 2, "hartree")
print("HOMO of water")
show("HOMO energy without cavity", e0[homo], "hartree")
show("HOMO energy in cavity", e[homo], "hartree")
show("LUMO energy without cavity", e0[o], "hartree")
show("LUMO energy in cavity", e[o], "hartree")
ch = C[:, homo]
show("HOMO: q/2 term", 0.5 * ch @ cav.q @ ch, "hartree")
show("HOMO: -dDd/2 term", -0.5 * ch @ cav.d @ D @ cav.d @ ch, "hartree")
show("HOMO: cancelled direct term", mean_d * d_homo, "hartree")
show("HOMO: d_ii", d_homo, "a.u.")
show("ionization, frozen z", ip_frozen, "hartree")
show("ionization, optimized z", ip_relaxed, "hartree")
print("Water, origin moved along z")
show("origin shift", shift, "bohr", 1)
show("QED-HF energy", Em, "hartree")
show("second-moment energy", second_m, "hartree")
show("exchange-like energy", exchange_m, "hartree")
show("HOMO energy", em[homo], "hartree")
show("LUMO energy", em[o], "hartree")
show("ionization, optimized z", ip_relaxed_m, "hartree")
print("Energy slope along a random orbital rotation, tilted coupling")
show("numerical, optimized photon state", slope_best, "hartree", 7)
show("from F without direct term", formula_best, "hartree", 7)
show("numerical, photon vacuum", slope_vacuum, "hartree", 7)
show("from F with direct term", formula_vacuum, "hartree", 7)
print("Hydroxide ion, RHF/6-31G, same coupling")
show("O-H bond", oh_bond, "bohr", 2)
show("QED-HF, origin at O", ion[0.0, True], "hartree")
show("QED-HF, origin moved", ion[shift, True], "hartree")
show("vacuum reference, origin at O", ion[0.0, False], "hartree")
show("vacuum reference, origin moved", ion[shift, False], "hartree")
print("all good")
```

Running it gives:

```
Water, RHF/cc-pVDZ, origin at O unless stated
O-H bond: 1.81 bohr
H-O-H angle: 104.5 degree
coupling along z: 0.10 a.u.
mode frequency: 0.10 hartree
energy without cavity: -76.026770 hartree
QED-HF energy: -76.007278 hartree
cavity shift: 0.019492 hartree
cavity shift: 0.5304 eV
second-moment energy: 0.032210 hartree
exchange-like energy: -0.012801 hartree
rise of E_HF[D] over its minimum: 0.00008310 hartree
first-order cavity shift: 0.019577 hartree
orbital relaxation gain: 0.00008496 hartree
relaxation ratio, coupling 0.05 to 0.025: 15.932
second-moment energy with d S^-1 d: 0.028987 hartree
mean coupled dipole <d>: 0.082087 a.u.
displacement z: 0.18355
photon number, undisplaced frame: 0.03369
vacuum-reference energy minus QED-HF: 0.003208 hartree
half squared mean dipole: 0.003369 hartree
HOMO of water
HOMO energy without cavity: -0.493111 hartree
HOMO energy in cavity: -0.488068 hartree
LUMO energy without cavity: 0.185472 hartree
LUMO energy in cavity: 0.207391 hartree
HOMO: q/2 term: 0.002188 hartree
HOMO: -dDd/2 term: -0.000020 hartree
HOMO: cancelled direct term: -0.000370 hartree
HOMO: d_ii: -0.004509 a.u.
ionization, frozen z: 0.488068 hartree
ionization, optimized z: 0.488057 hartree
Water, origin moved along z
origin shift: 2.0 bohr
QED-HF energy: -76.007278 hartree
second-moment energy: 0.204303 hartree
exchange-like energy: -0.184894 hartree
HOMO energy: -0.507166 hartree
LUMO energy: 0.199753 hartree
ionization, optimized z: 0.488057 hartree
Energy slope along a random orbital rotation, tilted coupling
numerical, optimized photon state: -0.0437419 hartree
from F without direct term: -0.0437419 hartree
numerical, photon vacuum: -0.0437168 hartree
from F with direct term: -0.0437168 hartree
Hydroxide ion, RHF/6-31G, same coupling
O-H bond: 1.83 bohr
QED-HF, origin at O: -75.286871 hartree
QED-HF, origin moved: -75.286871 hartree
vacuum reference, origin at O: -75.285803 hartree
vacuum reference, origin moved: -75.258749 hartree
all good
```
